# Intrinsic Voltage Gain of a Subthreshold Transistor with Constant Drain Coupling

## Problem

An n-channel MOS transistor has its source and body at 0 V. Its gate voltage is $V_G$, its drain voltage is $V_D>0$, and $I$ is the static current entering the drain. Below threshold and in saturation, the current depends on the two voltages through one combination:

$$
I=F(u),\qquad u=V_G+\sigma V_D, \tag{1}
$$

where $F$ is a smooth function with $F'(u)>0$ and $\sigma$ is a positive constant, the drain coupling. The transconductance, output conductance and intrinsic voltage gain are

$$
g_m=\left.\frac{\partial I}{\partial V_G}\right|_{V_D},\qquad
g_{ds}=\left.\frac{\partial I}{\partial V_D}\right|_{V_G},\qquad
A=\frac{g_m}{g_{ds}} .
$$

**(a)** Find $A$ and evaluate it for a drain coupling of 80 mV/V.

**(b)** An ideal current source feeds the drain. Find the change of $V_D$ caused by a finite gate step, and evaluate it for a step of −10 mV.

**(c)** Show how the gain changes when a further conductance $g_x\ge 0$ connects the drain to a fixed potential, and when the current source is replaced by a resistor $R$ to a supply $V_{DD}$.

**(d)** Equation (1) assumes saturation. Restore the diffusion factor $1-\exp(-V_D/\phi_t)$, with $\phi_t=kT/q$, for an exponential $F$. At what drain voltage is the gain 1% below the result of (a)?

**(e)** The coupling of a device is often obtained from the gate-voltage shift, at fixed current, between a low and a high drain voltage. If the coupling is not constant, what does this average say about the gain at one bias point?

For numbers, take a short planar silicon device at 300 K, with round parameters: channel length $L=30$ nm, width $W=1000$ nm, slope factor $n=1.4$, and

$$
F(u)=I_T\exp\!\left(\frac{u-V_{T0}}{n\phi_t}\right),\qquad V_{T0}=0.35\ \text{V}. \tag{2}
$$

Here $I_T=100\ \text{nA}\times W/L$ is the current that defines threshold. The bias is $V_G=0.20$ V and $V_D=0.60$ V, and the supply in (c) is 1.00 V.

## Solution

### (a) The gain

The chain rule gives both conductances. At fixed $V_D$, $\partial u/\partial V_G=1$; at fixed $V_G$, $\partial u/\partial V_D=\sigma$. Hence

$$
g_m=F'(u),\qquad g_{ds}=\sigma F'(u).
$$

Since $F'(u)$ is positive, it may be cancelled in the ratio:

$$
A=\frac{F'(u)}{\sigma F'(u)}=\frac1\sigma . \tag{3}
$$

A coupling of 80 mV/V is the pure number $\sigma=0.080$, so

$$
A=\frac{1}{0.080}=12.5 .
$$

The shape of $F$ has dropped out, and with it the current level, the width, the subthreshold swing and the temperature, provided that $\sigma$ is held fixed. A steeper characteristic raises $g_m$, but it raises $g_{ds}$ by the same factor, because the drain acts on the current by the same route as the gate.

A capacitance picture shows what that route is. Let the potential $\psi$ at the top of the source barrier be coupled to the gate by $C_G$, to the drain by $C_D$, and to everything else by further constant capacitances, with total $C_\Sigma$. At fixed barrier charge,

$$
d\psi=\frac{C_G\,dV_G+C_D\,dV_D}{C_\Sigma}
=\frac{C_G}{C_\Sigma}\left(dV_G+\frac{C_D}{C_G}\,dV_D\right).
$$

If the current depends on $\psi$ alone, it has the form (1) with $\sigma=C_D/C_G$. The gain is then $C_G/C_D$: it measures how much better the gate controls the barrier than the drain does.

For the example, the thermal voltage is 25.85 mV, so $n\phi_t=36.19$ mV, and the swing $n\phi_t\ln 10$ is 83.3 mV per decade. The combined voltage is

$$
u=0.20+0.080\times0.60=0.248\ \text{V},
$$

and with $I_T=3.333$ µA the current is

$$
I=3.333\,\exp\!\left(\frac{0.248-0.350}{0.03619}\right)\text{µA}=0.199\ \text{µA}.
$$

For the exponential law $F'=F/(n\phi_t)$, so

$$
g_m=\frac{0.1990\ \text{µA}}{0.03619\ \text{V}}=5.50\ \text{µS},\qquad
g_{ds}=0.080\,g_m=0.440\ \text{µS},
$$

and their ratio is 12.5.

### (b) A finite gate step

An ideal current source fixes $I$. Because $F$ is strictly increasing, a fixed $F(u)$ means a fixed $u$. Between two static states, therefore,

$$
0=\Delta u=\Delta V_G+\sigma\,\Delta V_D
\quad\Longrightarrow\quad
\Delta V_D=-\frac{\Delta V_G}{\sigma}. \tag{4}
$$

No small-signal expansion was made. The transfer curve is a straight line of slope $-1/\sigma$ as long as (1) holds at both ends of the step. The minus sign says that the stage inverts; $A$ is the magnitude of the slope.

A gate step of −10 mV would reduce the current, so the drain must rise until its coupling to the barrier makes up the loss:

$$
\Delta V_D=\frac{10\ \text{mV}}{0.080}=125\ \text{mV}.
$$

The drain moves from 0.600 to 0.725 V. In the other direction the swing ends where saturation ends, which part (d) locates.

### (c) Why the result is a limit

Under (1) the gain has the single value $1/\sigma$. It becomes an upper limit when something else conducts as well. Add to the drain current a part that rises with $V_D$ with slope $g_x\ge0$ and does not depend on $V_G$. The transconductance stays $g_m$, while the output conductance becomes $\sigma g_m+g_x$. The gain is

$$
A=\frac{g_m}{\sigma g_m+g_x}
=\frac1\sigma\,\frac{1}{1+g_x/(\sigma g_m)}\le\frac1\sigma , \tag{5}
$$

with equality for $g_x=0$. In the example, a loss of 10% requires $1+g_x/(\sigma g_m)=1/0.9$, or

$$
g_x=\frac{\sigma g_m}{9}=\frac{0.440\ \text{µS}}{9}=0.049\ \text{µS},
$$

which is a leakage path of about 20 MΩ. In the exponential regime $g_m$ is proportional to $I$. If $g_x$ stays fixed while the gate voltage is lowered, $\sigma g_m$ eventually falls below $g_x$, and the gain tends to $g_m/g_x$, which goes to zero with the current. The independence of current level found in (a) thus ends where leakage takes over.

For the resistor load, the current through $R$ equals the transistor current:

$$
\frac{V_{DD}-V_D}{R}=I(V_G,V_D).
$$

Differentiate along the transfer curve, with $V_{DD}$ fixed:

$$
-\frac{dV_D}{R}=g_m\,dV_G+g_{ds}\,dV_D .
$$

Collecting the terms in $dV_D$ gives

$$
-\frac{dV_D}{dV_G}=\frac{g_m}{g_{ds}+1/R}
=\frac{1/\sigma}{1+1/(g_{ds}R)} . \tag{6}
$$

This is the gain of the stage. The intrinsic gain of the transistor is still $1/\sigma$. To place the drain at 0.60 V, the resistor must be

$$
R=\frac{1.00-0.60}{0.1990\times10^{-6}}\ \Omega=2.01\ \text{M}\Omega .
$$

Then $g_{ds}R=0.884$, and the stage gain is $12.5/(1+1/0.884)=5.87$, less than half the intrinsic value. A larger resistor at a smaller current does not help if the voltage across it is unchanged. Inserting $g_{ds}=\sigma I/(n\phi_t)$ and $IR=V_{DD}-V_D$ shows why:

$$
g_{ds}R=\frac{\sigma\,(V_{DD}-V_D)}{n\phi_t}.
$$

The current has cancelled. To reach 90% of $1/\sigma$ one needs $g_{ds}R=9$, which means $9\times0.03619/0.080\approx4.1$ V across the resistor. With a 1 V supply, approaching the intrinsic gain therefore takes a load whose incremental resistance is much larger than its ratio of voltage to current, such as a transistor current source whose output conductance is much smaller than $g_{ds}$. A load transistor with the same coupling, slope factor and current would not do: its output conductance equals $g_{ds}$, and by (5) with $g_x=\sigma g_m$ the gain is halved to 6.25.

### (d) How much drain voltage saturation needs

The current over a barrier is the difference between a flow from the source and a return flow from the drain. Relative to the first, the second carries the factor $\exp(-V_D/\phi_t)$; equation (11) below derives it. With it restored,

$$
I=I_T\exp\!\left(\frac{V_G+\sigma V_D-V_{T0}}{n\phi_t}\right)\left(1-e^{-V_D/\phi_t}\right). \tag{7}
$$

Differentiating $\ln I$ turns the product into a sum:

$$
\frac{g_m}{I}=\frac{1}{n\phi_t},\qquad
\frac{g_{ds}}{I}=\frac{\sigma}{n\phi_t}+\frac{1}{\phi_t}\,\frac{e^{-V_D/\phi_t}}{1-e^{-V_D/\phi_t}} .
$$

Multiplying numerator and denominator of the last fraction by $e^{V_D/\phi_t}$ makes it $1/(e^{V_D/\phi_t}-1)$. Dividing the first expression by the second then gives

$$
A=\frac{1}{\sigma+\dfrac{n}{e^{V_D/\phi_t}-1}} . \tag{8}
$$

The added term is positive, so the gain lies below $1/\sigma$ at every finite drain voltage. For $V_D\ll\phi_t$ the exponential may be expanded, the added term is $n\phi_t/V_D$ and dominates, and $A\approx V_D/(n\phi_t)$: the transistor behaves as a resistor and has almost no gain. For $V_D\gg\phi_t$, equation (3) returns.

The gain is $0.99/\sigma$ when the denominator is $\sigma/0.99$, so the added term must equal $\sigma/0.99-\sigma=\sigma/99$:

$$
e^{V_D/\phi_t}-1=\frac{99\,n}{\sigma}=\frac{99\times1.4}{0.080}=1732.5 ,
$$

$$
V_D=25.85\ \text{mV}\times\ln(1733.5)=193\ \text{mV}.
$$

This is a stricter condition than saturation of the current. At $V_D=0.10$ V the factor $1-e^{-V_D/\phi_t}$ is already 0.979, yet the gain is 9.10, which is 27% below 12.5. The gain compares slopes, and the small remaining slope of the diffusion factor competes with a drain coupling that is itself small. At 0.05 V the gain is 3.16, and at 0.20 V it is 12.4. At the bias of 0.60 V the added term is $1.2\times10^{-10}$, negligible beside 0.080.

The result also bounds the swing in (b). Starting from 0.60 V, the drain can fall by about 0.41 V before the local gain has dropped by 1%. By (4), this corresponds to a gate step of about $0.080\times0.41\ \text{V}=33$ mV.

### (e) Local and average coupling

Drop assumption (1) and let $I(V_G,V_D)$ be any smooth function with $g_m>0$. Along a path of constant current,

$$
0=dI=g_m\,dV_G+g_{ds}\,dV_D
\quad\Longrightarrow\quad
-\left.\frac{dV_G}{dV_D}\right|_I=\frac{g_{ds}}{g_m}=\frac1A\equiv\sigma_{\rm loc}. \tag{9}
$$

The reciprocal gain is the local coupling, whatever the mechanism behind it. Integrating from $V_1$ to $V_2$ at fixed current gives the measured average:

$$
\bar\sigma=\frac{V_G(V_1)-V_G(V_2)}{V_2-V_1}
=\frac{1}{V_2-V_1}\int_{V_1}^{V_2}\frac{dV_D}{A(V_D)} . \tag{10}
$$

The measured shift thus fixes the mean of $1/A$ over the interval, not $A$ at a chosen point. If $\sigma_{\rm loc}$ is continuous and not constant, it must lie below its mean somewhere, and there the gain exceeds $1/\bar\sigma$. An average coupling of 80 mV/V does not, therefore, limit the gain to 12.5 at every bias. The limit requires that 80 mV/V be the coupling at the bias point.

A barrier model shows how large the difference can be. Let $h(x)$ be the electron barrier along the channel, in volts, measured from the source. Far from both ends it would have the value $h_L$, which the gate lowers by $\Delta V_G/n$. The influence of source and drain is taken to decay over a length $\ell$, so that $h''=(h-h_L)/\ell^2$. With $h(0)=0$ and $h(L)=-V_D$ the solution is

$$
h(x)=h_L-\frac{h_L\sinh\frac{L-x}{\ell}+(h_L+V_D)\sinh\frac{x}{\ell}}{\sinh(L/\ell)} .
$$

Let $V(x)$ be the electron quasi-Fermi voltage, which rises from 0 at the source to $V_D$ at the drain. With Boltzmann statistics the electron density is $N_S e^{-(h+V)/\phi_t}$, where $N_S$ is the density at both ends. For a conducting layer of thickness $t$ and mobility $\mu$, the current is

$$
I=qWt\mu N_S\,e^{-(h+V)/\phi_t}\,\frac{dV}{dx}.
$$

Multiply by $e^{h/\phi_t}$ and integrate over the channel. Since $I$ does not depend on $x$,

$$
I=\frac{qWt\mu N_S\,\phi_t\left(1-e^{-V_D/\phi_t}\right)}{\displaystyle\int_0^L e^{h(x)/\phi_t}\,dx} . \tag{11}
$$

The numerator contains the diffusion factor used in (7). The integral supplies the barrier's part of the drain coupling, which need not be constant. The diffusion factor adds a further part to $g_{ds}/g_m$, which matters only at low drain voltage.

The direction of its change can be found for $L\gg\ell$. Near the middle of the channel,

$$
h\approx h_L-h_Le^{-x/\ell}-(h_L+V_D)e^{-(L-x)/\ell}.
$$

The product of the two subtracted terms does not depend on $x$, so their sum is least where they are equal. The barrier top is therefore

$$
h_{\max}\approx h_L-2\sqrt{h_L(h_L+V_D)}\;e^{-L/2\ell}.
$$

At fixed $h_L$ the lowering grows as a square root, so each further volt on the drain lowers the top by less than the one before.

For numbers, take $N_S=10^{20}$ cm$^{-3}$, $t=2$ nm and $\mu=200$ cm²/Vs, and hold the current at 0.199 µA. The decay length is adjusted until the average coupling between 0.05 and 1.00 V is 80 mV/V, which gives $\ell=5.25$ nm. Numerical integration of $g_{ds}/g_m$ over this interval returns a mean of 80.00 mV/V, as (10) requires. The local values from the full integral in (11) are:

| $V_D$ (V) | $\sigma_{\rm loc}$ (mV/V) | Local gain |
|---|---|---|
| 0.3 | 81.9 | 12.2 |
| 0.6 | 65.1 | 15.4 |
| 1.0 | 53.9 | 18.6 |

At the bias point the gain is 23% above the 12.5 inferred from the average. Part of the difference arises because the device is not saturated at the lower limit of 0.05 V. Integrating the added term of (8) over the interval gives $-n\phi_t\ln(1-e^{-0.05\,\text{V}/\phi_t})\approx5.7$ mV, or about 6 mV/V of the average. In the barrier model the swing is larger, about 99 mV per decade, mainly because source and drain also hold the barrier top, and this contribution rises to about 7 mV/V. That is nearly half of the 15 mV/V between the average and the local value. The rest comes from the changing barrier coupling: against the average with the unsaturated part removed, about 73 mV/V, the gain at the bias point is about 12% higher. The model uses $n=1.4$ as its long-channel factor, so its swing is not the 83 mV per decade of (2); fitting both that swing and the average gives $\ell\approx5.7$ nm and a gain of about 15.0 at 0.6 V. The difference does not contradict (3): with the local coupling inserted, $1/0.0651=15.4$.

### The example beside a real device

A coupling of some tens of mV/V up to roughly 100 mV/V, and a swing of 80 to 90 mV per decade, are rough typical figures for short planar silicon transistors, so the chosen parameters are not extreme. The assumption most at risk is the constancy of $\sigma$. In the barrier model the gain at 0.60 V is 15.4, not the 12.5 inferred from the average, and part of the difference comes from this variation; a real device, with its own doping profile and junction shape, will give a different figure. For design, the useful quantity is the constant-current gate shift over a small drain interval around the intended bias.

Other effects left out of (1) can be sized for the same device.

*Carrier statistics.* The barrier model puts the barrier top 0.238 eV above the source reference, or 9.2 $kT$. Electrons at the top are therefore dilute, and Boltzmann statistics are adequate there. The source itself is degenerate at $10^{20}$ cm$^{-3}$, which makes the prefactor of (11) approximate. A voltage-independent prefactor cancels in $g_m/g_{ds}$ at a given barrier, though it shifts the barrier that corresponds to a given current. The model is also purely diffusive. Its current corresponds to a mean electron velocity of about $1.2\times10^7$ cm/s at the barrier top, where the density is about half of $N_Se^{-h_{\max}/\phi_t}$. This is about the thermal injection velocity $\sqrt{2kT/\pi m^*}$ for the transverse mass $0.19\,m_0$ (a heavier mass gives a lower value), the limit for emission over the barrier, so diffusion alone overestimates the current in so short a channel. The couplings in the table illustrate the trend and do not predict a particular device.

*Impact ionization.* An electron that crosses the barrier top and reaches the drain without loss gains $0.238+0.600=0.838$ eV. This is below the silicon gap of 1.12 eV, so pair creation is closed to all but electrons in the thermal tail. At a drain voltage of 1.0 V this argument would no longer hold.

*Drain-to-body tunnelling.* This current adds to $g_{ds}$ as $g_x$ does in (5). For a one-sided junction with an assumed body doping, not fitted to $n$, $\ell$ or $V_{T0}$, of $N_B=3\times10^{18}$ cm$^{-3}$, built-in voltage $V_{bi}=1.05$ V and silicon permittivity $\varepsilon$, the peak field is

$$
E=\sqrt{\frac{2qN_B(V_{bi}+V_D)}{\varepsilon}}=1.24\ \text{MV/cm}.
$$

A Kane-type estimate, whose main factor is $\exp[-4\sqrt{2m^*}E_g^{3/2}/(3q\hbar E)]$ with $m^*=0.2\,m_0$, gives about $2\times10^{-15}$ A through a junction area of 1000 nm × 30 nm. The associated conductance is about $5\times10^{-8}$ of $g_{ds}$. The formula assumes a direct gap, which silicon does not have, and the exponent is about −29, so the figure is very uncertain: halving the mass would raise the current by a factor of several thousand. Even then the conductance would stay below 0.1% of $g_{ds}$. Tunnelling through defects and under the gate edge is not included in it.

Of the effects sized here, the difference between the local coupling and its average over a wide drain interval is thus the one that matters when the gain at this bias is inferred. In the barrier model it comes in roughly equal parts from the unsaturated lower limit and from the changing barrier coupling. The computed values are collected in the numerical output below.

## Values computed for the example and the checks

```
drain coupling s = 80.0 mV/V
temperature = 300 K, thermal voltage = 25.85 mV
slope factor n = 1.40, swing = 83.3 mV/decade
channel length = 30 nm, width = 1000 nm
zero-drain threshold = 0.35 V at 3.333 uA
gate voltage = 0.20 V, drain voltage = 0.60 V
effective gate voltage u = 0.248 V
drain current = 0.1990 uA
gm = 5.499 uS, gds = 0.4399 uS
intrinsic gain gm/gds = 12.5000 (dimensionless)
gate step = -10.0 mV, drain step = 125.00 mV
supply = 1.00 V, load resistor = 2.010 Mohm
gds*R = 0.8842, gain with resistor = 5.866
gain at drain voltage 0.05 V = 3.159
gain at drain voltage 0.10 V = 9.101
gain at drain voltage 0.20 V = 12.405
drain voltage for 1% gain loss = 192.8 mV
diffusion term n/(exp(VD/phit)-1) at bias = 1.17e-10
Barrier model with drain-dependent coupling, same current:
source density = 1.0e+20 cm^-3, layer = 2.0 nm
mobility = 200 cm2/Vs
coupling averaged 0.05 to 1.00 V = 80.00 mV/V
mean of local gds/gm by quadrature = 80.00 mV/V
fitted decay length = 5.25 nm
drain 0.3 V: local coupling = 81.9 mV/V, local gain = 12.22
drain 0.6 V: local coupling = 65.1 mV/V, local gain = 15.36
drain 1.0 V: local coupling = 53.9 mV/V, local gain = 18.55
barrier height at bias = 0.238 eV = 9.2 kT
barrier plus drain drop = 0.838 eV, gap = 1.12 eV
body doping = 3.0e+18 cm^-3, built-in voltage = 1.05 V
tunnelling mass = 0.20 m0, junction depth = 30 nm
peak drain-body field = 1.24 MV/cm
tunnelling current = 1.9e-15 A
tunnelling conductance / gds = 4.6e-08
```
